\section*{Shifts and rearrangement of Coulomb s levels by a short-range force, part 2}

Two opposite unit charges of reduced mass $m$ also feel a real potential $V$, zero for $r>R$, $R\ll a_B$ (Bohr radius). How do the atomic $s$ levels move as $V$ deepens? Units are $\hbar=m=e^2/4\pi\varepsilon_0=1$ (bohr, hartree). $E=-1/2\nu^2$; Bohr levels $E_n$ have $\nu=n$. Dimensions give $E=F_n(a/a_B)$, $a$ being the scattering length. The square well, $V=-V_0$ for $r<R$, has $x=R\sqrt{2V_0}$. The program diagonalizes the radial equation.

Coulomb solutions are $f=r-r^2+\dots$ and $g=-2f\ln 2r+\sum_{k\ge0}c_kr^k$, with $c_1=2-4\gamma$ by convention ($\gamma$ is Euler's constant):
\begin{equation}
g=1-2r\,(\ln 2r+2\gamma-1)+O(r^2\ln r),\qquad g'=-2\ln2r-4\gamma+O(r\ln r).
\label{eq:gsmall}
\end{equation}
The regular inner solution $u$ joins $\varphi=g-K(E)f$, with $u(R)=\varphi(R)$. $K$ has poles where $D=f'u-fu'$ vanishes at $R$. Levels obey
\begin{equation}
2h(\nu)=K(E),
\label{eq:level}
\end{equation}
$h=\psi(1-\nu)+1/2\nu-\ln\nu=\pi\cot\pi\nu+s(\nu)$, with $\psi$ the digamma function and $s\simeq-1/(12\nu^2)$ for large $\nu$.

With $1/a_c=K(0)$ and subscripts $0,E$ denoting energies,
\begin{equation}
K(E)-K(0)=-2E\int_0^R(\varphi_E\varphi_0-u_Eu_0)\,dr ,
\label{eq:KE}
\end{equation}
\begin{equation}
K=\frac1{a_c}-r_cE+O(E^2),\qquad r_c=2\int_0^R(\varphi_0^2-u_0^2)\,dr .
\label{eq:ere}
\end{equation}
For the square well
\begin{equation}
\frac{\partial K}{\partial V_0}=2\int_0^Ru^2\,dr>0 .
\label{eq:KV}
\end{equation}
Without the Coulomb term, $a_c,u$ become $a_s,u_s$, with $a_s=R(1-\tan x/x)$ for the square well. Unless $a_s/R$ is near zero,
\begin{equation}
\frac1{a_c}=\frac1{a_s}-2\ln2R-4\gamma+\frac{4R}{a_s}-\frac{R^2}{a_s^2}+2\int_0^R\frac{u_s^2}{r}\,dr+O(R).
\label{eq:acas}
\end{equation}
At the bare threshold $x=\pi/2$, $1/a_c\simeq L\equiv-2\ln2R-4\gamma+\mathrm{Cin}\,\pi$, $\mathrm{Cin}\,\pi=1.64828$. Writing $x=\pi/2-\eta$, $1/a_c=0$ at
\begin{equation}
x^*\simeq\frac\pi2-\frac{2RL}{\pi}.
\label{eq:xstar}
\end{equation}

Near a Bohr level, with $A=2/K$, $s_n=s(n)$,
\begin{equation}
\Delta E_n=\frac A{n^3}\left[1+\left(s_n-\frac3{2n}\right)A+\left(s_n^2+s_n'-\frac{\pi^2}3-\frac{3s_n}n+\frac2{n^2}\right)A^2+\dots\right].
\label{eq:third}
\end{equation}
If $|a_c|\ll1$ and $|a_cr_c|\ll1$,
\begin{equation}
\Delta E_n=\frac{2a_c}{n^3}\left[1+2a_cs_n-\frac{3a_c}n-\frac{a_cr_c}{2n^2}+O(a_c^2)\right].
\label{eq:trueman}
\end{equation}
The prefactor is the Deser term, the bracket Trueman's expansion. The weak-potential Born formula is $a_c\simeq2\int Vr^2dr$.

\subsection{Why the whole spectrum moves}

Differentiating the first form of $h$,
\begin{equation}
h'(\nu)=-\psi'(1-\nu)-\frac1{2\nu^2}-\frac1\nu<0,
\end{equation}
because $\psi'(\alpha)=\sum_k(k+\alpha)^{-2}$ is positive for any real argument. On each interval $(n-1,n)$, $h$ falls from $+\infty$ to $-\infty$: through the cotangent at positive integers, and through $1/2\nu$ at $\nu\to0$. A constant $K$ therefore has exactly one root per interval, and as $K$ rises from $-\infty$ to $+\infty$ that root moves from the upper end $n$ to the lower end $n-1$.

The energy dependence of $K$ does not spoil this for the square well. For a normalized eigenstate the Hellmann--Feynman theorem gives $dE/dV_0=\langle\partial H/\partial V_0\rangle=-P(r<R)<0$, so each level starts at $\nu=n$ and moves down continuously. It can leave $(n-1,n)$ only through the integer $n-1$, which needs $D(E_{n-1})=2V_0\int_0^Rfu\,dr=0$. This integral is positive while $u$ has no node inside the well and stays positive up to the first zero of $1/K$, which for $R=0.01$ lies near $x=4.489$. Until then exactly one level lies between neighbouring Bohr levels. Levels never cross, since the regular solution at a given energy is unique up to a factor, and level $n$ keeps its $n-1$ nodes. The program tests the decrease, the interlacing and the node count for four levels on sixteen depths up to $x=4.4$.

For high levels $s\to0$ and $E\to0$, so \eqref{eq:level} becomes $2\pi\cot\pi\nu=1/a_c$. With $\nu=n-\mu$ and $\cot\pi(n-\mu)=-\cot\pi\mu$,
\begin{equation}
\tan\pi\mu=-2\pi a_c .
\label{eq:defect}
\end{equation}
All high levels share one quantum defect $\mu$, which grows from 0 through $\tfrac12$ at $1/a_c=0$ to 1. This is the function $F_n$ of the opening argument for large $n$, and it shows why no level is spared: the well changes one boundary condition, and every $s$ level obeys it. At the centre, neglecting $r_c$, the levels are the roots of $h$. With $\nu=n-\tfrac12+\epsilon$, $\cot\pi\nu=-\tan\pi\epsilon$, so $\epsilon\simeq s/\pi^2\simeq-1/(12\pi^2\nu^2)$. The roots are $0.46957$, $1.49637$, $2.49867$, $3.49932$, and they are independent of the well.

The change is abrupt on the scale of the well depth. Define the window by $\tfrac14<\mu<\tfrac34$, which by \eqref{eq:defect} is $-2\pi<1/a_c<2\pi$, a change of $4\pi$. Near $x=\pi/2$, $\varphi(R)\simeq1$ and $u\simeq\sin(\pi r/2R)$, so \eqref{eq:KV} gives $\partial K/\partial V_0\simeq R$, and with $V_0\simeq\pi^2/8R^2$
\begin{equation}
\Delta V_0\simeq\frac{4\pi}R,\qquad\frac{\Delta V_0}{V_0}\simeq\frac{32R}{\pi}.
\label{eq:width}
\end{equation}
The atomic spectrum responds to $1/a_c$ on the scale $1/a_B$, while the well sweeps $1/a_c$ on the scale $1/R$, and the ratio is the fractional width. The first corrections are logarithmic. At $K=0$, $\varphi(R)^2\simeq1+4R\ln(1/R)$ by \eqref{eq:gsmall}, and $2\int_0^R\sin^2(xr/R)dr=R(1-\sin2x/2x)$ with $\sin2x/2x\simeq2\eta/\pi=4RL/\pi^2\simeq(8/\pi^2)R\ln(1/R)$. The net slope is larger than $R$ by the relative amount $(4-8/\pi^2)R\ln(1/R)$ at leading logarithmic order, so the window is narrower than \eqref{eq:width}. The computed $\Delta V_0R/4\pi$ is $0.885$, $0.980$ and $0.997$ for $R=10^{-2},10^{-3},10^{-4}$. The program tests that the deviation from 1 decreases and stays below $6R|\ln R|$.

Past the window the lowest root has left the atom. For small $\nu$, with $\kappa=1/\nu$, $2h\simeq\kappa+2\ln\kappa-2\gamma$, so $\kappa\simeq1/a_c$ up to logarithms while $R\ll a_c\ll1$: the shallow bound state of the well, with $E\to-1/2a_c^2$ in this limit. The approach is slow: the logarithm lowers the binding by a relative $4a_c\ln(1/a_c)$ to leading order, which is still 18\% at $a_c=0.01$. Deeper still, $\kappa R\sim1$, the expansion \eqref{eq:ere} fails for this one level, and the Coulomb term is a perturbation on the bare well. Meanwhile level $n+1$ approaches the pole at $n$ from above, and \eqref{eq:trueman} holds again with $a_c>0$. Its derivation used only the nearness of a pole and not the label of the level. An attractive well thus appears to push the Bohr level $n$ up, when it has pulled level $n+1$ almost all the way down.

The state that imitates hydrogen $ns$ has one more node. If it lies outside the well, it is the zero $r_0$ of $\varphi$, where $K=g/f$. For $r_0\ll1$, \eqref{eq:gsmall} and $1/f\simeq(1+r)/r$ give $1/a_c\simeq1/r_0-2\ln2r_0-4\gamma+3$. Inserting \eqref{eq:acas}, the terms $-2\ln2R-4\gamma$ cancel up to $2\ln(r_0/R)$:
\begin{equation}
\frac1{r_0}\simeq\frac1{a_s}+2\ln\frac{r_0}R-3+\frac{4R}{a_s}-\frac{R^2}{a_s^2}+2\int_0^R\frac{u_s^2}r\,dr .
\end{equation}
At fixed $x$ between $\pi/2$ and $\pi$, where $a_s>R$, the correction to $1/a_s$ is of order one with no $\ln R$, so $r_0=a_s[1+O(R)]$. The node marks the bare length, while the energy shift measures $a_c$.

\subsection{Where the scattering length vanishes}

The second condition behind \eqref{eq:trueman}, $|a_cr_c|\ll1$, fails at the other end of the cycle. Write $\alpha(E)=1/K(E)$, $\varphi=-K\chi$ with $\chi=f-\alpha g$, and $u=-K\tilde u$ with $\tilde u(R)=\chi(R)$. Dividing \eqref{eq:KE} by $-K(E)K(0)$,
\begin{equation}
\alpha(E)-a_c=2E\int_0^R(\chi_E\chi_0-\tilde u_E\tilde u_0)\,dr .
\end{equation}
This form is regular at $a_c=0$, where $\chi_0=f$ and $\alpha\simeq bE$ with $b=2\int_0^R(f^2-\tilde u^2)dr$. In other words $a_c^2r_c\to b$ and $a_cr_c$ diverges. The shift is the leading term of \eqref{eq:third} with $A=2\alpha(E_n)$:
\begin{equation}
\Delta E_n=\frac{2}{n^3}\,b\left(-\frac1{2n^2}\right)=-\frac b{n^5}.
\label{eq:zero}
\end{equation}
For the bare square well $a_s=0$ means $\tan x=x$, $f=r$ and $\tilde u=R\sin(xr/R)/\sin x$. Then $\sin2x/2x=\cos^2x$, so $\int\tilde u^2=(R^3/2)(1-\cos^2x)/\sin^2x=R^3/2$ and $b=2(R^3/3-R^3/2)=-R^3/3$, up to relative $O(R)$ from the Coulomb term. The Deser term predicts no shift, and the true shift is positive, of order $R^3$, and falls as $n^{-5}$. The failure is total in relative terms, small in absolute terms, and confined to $|a_c|\lesssim R^3$. Slightly deeper, $\alpha(E_n)$ changes sign, level $n+1$ passes through the integer $n$, $K$ restarts at $-\infty$, and by \eqref{eq:KV} the cycle repeats near $x=3\pi/2$. There $2\int u^2$ is again $R$, so the window has the same leading width in $V_0$ at nine times the depth. This second cycle is not computed in the program.

\subsection{How large: a well with $R=0.01$}

The model is the square well with the round range $R=0.01$. The effective quantum numbers from the diagonalization are
\begin{center}
\begin{tabular}{ccccc}
$x$&$\nu_1$&$\nu_2$&$\nu_3$&$\nu_4$\\
1.00000&0.98857&1.98857&2.98857&3.98858\\
1.40000&0.92163&1.92205&2.92213&3.92215\\
1.49278&0.74282&1.74861&2.74943&3.74969\\
1.52787&0.46823&1.49625&2.49863&3.49929\\
1.56551&0.19687&1.24737&2.24916&3.24959\\
1.70000&0.04348&1.07650&2.07679&3.07685\\
2.50000&0.00753&1.02336&2.02339&3.02339\\
4.00000&0.00318&1.01326&2.01327&3.01327
\end{tabular}
\end{center}
The third, fourth and fifth rows are $1/a_c=-2\pi$, $0$ and $+2\pi$.

At $x=1$ ($V_0=5000$) the well does not bind: $a_s=-0.005574$, $a_c=-0.005714$, $r_c=0.017450$. The numerical $1s$ shift is $-0.0116341$. Relative to it, first-order perturbation theory ($-0.006567$) is 44\% too small in magnitude, $2a_s=-0.011148$ is 4.2\% too small, $2a_c=-0.0114289$ is 1.8\% too small, and \eqref{eq:trueman} gives
\begin{align}
\Delta E_1&=-0.0114289\,\left[1+3.15443\times0.005714+\tfrac12\times0.005714\times0.017450\right]\nonumber\\
&=-0.0114289\times[1+0.01802+0.00005]=-0.0116355,
\end{align}
too large by about 0.01\%. The defects in the first row, $0.01143$ for levels 1 to 3 and $0.01142$ for level 4, agree with $-2a_c=0.01143$ to within one unit in the last digit.

At $x=2.5$ ($V_0=31250$) the well holds one state: $a_s=0.012988$, $a_c=0.011720$, $r_c=0.006857$. The level next to the Bohr energy $-\tfrac12$ is now level 2, shifted by $+0.0225629$. First-order theory gives $-0.041047$, with the wrong sign. Relative to the numerical value $2a_s=0.025976$ is 15\% high, $2a_c=0.0234399$ is 3.9\% high, and
\begin{align}
\Delta E_1&=0.0234399\,\left[1-3.15443\times0.011720-\tfrac12\times0.011720\times0.006857\right]\nonumber\\
&=0.0234399\times[1-0.03697-0.00004]=0.0225724
\end{align}
is 0.04\% high. In both cases the use of $a_s$ in place of $a_c$ changes the result by more than the Trueman term does: $a_s/a_c$ is $0.975$ and $1.108$. Relative to the Deser term the residual grows with $n$, although its absolute size falls. At $n=3$ the values are $0.0008578$ and $0.0008564$, a difference of 0.16\% of the Deser term $0.0008681$. Equation \eqref{eq:third} accounts for the trend: in the $A^2$ coefficient $2/n^2$ offsets much of $-\pi^2/3$ at $n=1$ and little of it at $n=3$, and the large-$n$ limit $-4\pi^2a_c^2/3$ is the cubic term of the arctangent in \eqref{eq:defect}. The program asserts the bound $15a_c^2$ on this residual, relative to the Deser term, for $n=1,2,3$ at both depths.

The deep level at $x=2.5$ has $\kappa R=0.01/0.00753\approx1.3$, outside the range of \eqref{eq:ere}. The bare well gives $E=-z^2/2R^2$ with $y\cot y=-z$ and $y^2+z^2=x^2$, that is $-8664.54$, and the Coulomb expectation value in that state is $-148.89$. The sum $-8813.43$ lies about $0.2$ above the numerical $-8813.62$. A negative remainder of order one is what second order must give for a ground state, with matrix elements $\sim1/R$ squared over denominators $\sim1/R^2$. Level 2 has its node at $0.01293$, within 0.5\% of $a_s$ and 10\% beyond $a_c$, and its squared overlap with hydrogen $1s$ is $0.998$.

The centre is at $x^*=1.52787$, against $1.52519$ from \eqref{eq:xstar}; the estimate of the displacement from $\pi/2$ is 6\% high relative to the exact displacement. In depth $V_0^*=11671.9$, 5.4\% below the bare threshold $12337.0$. The window runs from $11141.9$ to $12254.1$, so $\Delta V_0=1112.2$ and $\Delta V_0/V_0^*=0.0953$, against $32R/\pi=0.1019$. The bare threshold lies above the upper edge, consistent with $1/a_c=7.13>2\pi$ there: when the well alone begins to bind, more than three quarters of the rearrangement is done, and since $L$ grows as $R$ falls this holds more strongly for a shorter range. At the centre the levels differ from the roots of $h$ by the range term, $2h=r_c/2\nu^2$ or $\delta\nu=r_c/(4\nu^2h')$. With $r_c=0.010409$ and $h'\simeq-\pi^2$ for $n=2$ this is $-0.010409/(4\times1.496^2\times\pi^2)=-0.00012$, as in $1.49625-1.49637$. At the edges the defect of level 4 is $0.25031$ and $0.75041$. The excess comes mostly from $s$: there $d(\pi\cot\pi\nu)/d\nu=-2\pi^2$, so $\delta\mu\simeq[1/12\nu^2+r_c/4\nu^2]/2\pi^2$, which is $0.0003$ at $\nu=3.75$ and $0.0004$ at $\nu=3.25$. The lowest level departs most from the common defect ($0.19687$ in place of $0.25$ at the upper edge), since neither $s$ nor $E$ is small for it.

The length $a_c$ vanishes at $x=4.48930$, where $b=-3.2254\times10^{-7}$; the bare value $-R^3/3=-3.3333\times10^{-7}$ is 3\% larger in magnitude. The numerical shifts near $n=1$ and $n=2$ are $3.2255\times10^{-7}$ and $1.0079\times10^{-8}$, against $-b$ and $-b/32=1.0079\times10^{-8}$ from \eqref{eq:zero}.

Independence of shape is tested with $V=-V_ge^{-r^2/R^2}$, $V_g=12500$, matched at $6R$. Zero-energy integration gives $1/a_c=-0.19930$ and $r_c=0.015235$, and \eqref{eq:level} with \eqref{eq:ere} gives $\nu=0.478943$, $1.506344$, $2.508711$, $3.509382$, the same six decimals as the diagonalization. The asserted tolerance is $10^{-5}$, and the program also asserts that dropping $r_c$ misses $\nu_1$ by more than $10^{-4}$.

For two opposite unit charges of proton mass, $m=m_p/2$, the units are $24.98$ keV and $57.64$ fm, so $R=0.576$ fm, $V_0^*=292$ MeV, the window is $28$ MeV wide, and the shifts near $n=1$ are $-291$ eV at $x=1$ and $+564$ eV at $x=2.5$. This conversion only sets the scale. The depth is comparable to the reduced rest energy, roughly $470$ MeV, so the interior of this model describes no real pair. The outer condition \eqref{eq:level} is the part that carries over, because the interior enters it only through $K$.

\subsection{What to do}

A known level should be inverted with the full condition, $1/a_c=2h(\nu)+r_cE$, which costs no more than \eqref{eq:trueman} and holds inside the window as well, as long as $|E|R^2\ll1$ and $a_c$ is not near a zero, where $r_c$ diverges. Since $h$ depends on $\nu$ and not on a label, no assignment of the level is needed. Two levels determine $a_c$ and $r_c$ in principle. For small $a_c$ the sensitivity to the range is weak, a relative $a_cr_c/2n^2$ in the shift, or $4\times10^{-5}$ at $x=2.5$ for $n=1$; near the centre it shows up directly in $\nu_1$.

The quantity obtained is $a_c$ in the convention \eqref{eq:gsmall}. Another choice of $c_1$ adds a multiple of $f$ to $g$ and a constant to $1/a_c$, so conventions must be matched before values are compared. The step to $a_s$ through \eqref{eq:acas} depends on the shape of the well at order one in $1/a$, and only the coefficient of $\ln R$ is universal.

The sign of a shift does not tell attraction from repulsion. A small positive $a_c$ arises from a repulsive core, by the Born formula when it is weak, and equally from an attractive well that holds a deep state, and to the order of \eqref{eq:ere} the atomic levels see only $a_c$ and $r_c$. Levels near half-integer $\nu$, in contrast, place the short-range force close to binding, within a fraction of order $32R/\pi a_B$ of the depth $V_0^*$ where $1/a_c=0$, in the first cycle of the square-well model.

A contact potential $2\pi a_c\delta^3(\mathbf r)$ reproduces the Deser term in first order and should be used no further; the higher orders are those of \eqref{eq:third}. Near a zero of $a_c$ the variable to expand is $1/K(E)$ and not $K(E)$. With absorption $K$ is complex. The matching \eqref{eq:level} and its expansion near a pole involve no reality condition and survive, giving shift and width together, but the monotonicity \eqref{eq:KV}, the interlacing and the node count rest on a real $V$, so the picture of levels sliding down by one unit is established here only for a real potential.

\section*{Values computed for the example and the checks}
\begin{verbatim}
R = 0.01 bohr; Trueman coefficient 2s(1)-3 = -3.15443
x = 1.0: V0 = 5000.0 hartree, a_s = -0.005574, a_c = -0.005714, r_c = 0.017450 bohr
  n=1 first-order shift -0.006567, 2 a_s = -0.011148 hartree
  Bohr n=1 (level 1): Deser -0.0114289, Trueman -0.0116355, numerical -0.0116341 hartree
  Bohr n=2 (level 2): Deser -0.0014286, Trueman -0.0014412, numerical -0.0014407 hartree
  Bohr n=3 (level 3): Deser -0.0004233, Trueman -0.0004258, numerical -0.0004256 hartree
x = 2.5: V0 = 31250.0 hartree, a_s = 0.012988, a_c = 0.011720, r_c = 0.006857 bohr
  n=1 first-order shift -0.041047, 2 a_s = 0.025976 hartree
  Bohr n=1 (level 2): Deser 0.0234399, Trueman 0.0225724, numerical 0.0225629 hartree
  Bohr n=2 (level 3): Deser 0.0029300, Trueman 0.0028771, numerical 0.0028728 hartree
  Bohr n=3 (level 4): Deser 0.0008681, Trueman 0.0008578, numerical 0.0008564 hartree
Cin(pi) = 1.64828
R=0.01: 1/a_c(pi/2) = 7.1306, leading 7.1635 1/bohr; x* = 1.52787, est 1.52519
  dV0 R/(4 pi) = 0.88505; dV0/V0* = 0.09529, 32R/pi = 0.10186
R=0.001: 1/a_c(pi/2) = 11.7654, leading 11.7686 1/bohr; x* = 1.56337, est 1.56330
  dV0 R/(4 pi) = 0.98006; dV0/V0* = 0.01008, 32R/pi = 0.01019
R=0.0001: 1/a_c(pi/2) = 16.3735, leading 16.3738 1/bohr; x* = 1.56976, est 1.56975
  dV0 R/(4 pi) = 0.99724; dV0/V0* = 0.00102, 32R/pi = 0.00102
V0* = 11671.9, bare threshold 12337.0 hartree; r_c(x*) = 0.010409 bohr
window x = 1.49278 to 1.56551, V0 = 11141.9 to 12254.1 hartree
level-4 quantum defect at window edges: 0.25031, 0.75041
roots of h: 0.46957 1.49637 2.49867 3.49932
x = 1.00000: nu_1..4 = 0.98857 1.98857 2.98857 3.98858
x = 1.40000: nu_1..4 = 0.92163 1.92205 2.92213 3.92215
x = 1.49278: nu_1..4 = 0.74282 1.74861 2.74943 3.74969
x = 1.52787: nu_1..4 = 0.46823 1.49625 2.49863 3.49929
x = 1.56551: nu_1..4 = 0.19687 1.24737 2.24916 3.24959
x = 1.70000: nu_1..4 = 0.04348 1.07650 2.07679 3.07685
x = 2.50000: nu_1..4 = 0.00753 1.02336 2.02339 3.02339
x = 4.00000: nu_1..4 = 0.00318 1.01326 2.01327 3.01327
x = 2.5 deep level: bare well -8664.54, -<1/r> -148.89, numerical -8813.62 hartree
x = 2.5 level 2: node at 0.01293 bohr, squared overlap with hydrogen 1s 0.99815
a_c = 0 at x = 4.48930: b = -3.2254e-07, -R^3/3 = -3.3333e-07 bohr^3
  shifts n=1 3.2255e-07, n=2 1.0079e-08, -b/32 = 1.0079e-08 hartree
Gaussian Vg = 12500 hartree: 1/a_c = -0.19930 1/bohr, r_c = 0.015235 bohr
  nu numerical 0.478943 1.506344 2.508711 3.509382
  nu formula   0.478943 1.506344 2.508711 3.509382
mu = m_p/2: hartree = 24.9821 keV, bohr = 57.6398 fm, R = 0.5764 fm
  V0* = 291.59 MeV, window 27.78 MeV
  shift near Bohr n=1: -290.64 eV (x=1), 563.67 eV (x=2.5)
\end{verbatim}
